# What a pi shift in quantum oscillations does and does not show

**The argument under review**

A two-dimensional conductor shows oscillations in its density of states as the perpendicular field \(B\) is varied. The maxima are numbered, plotted against \(1/B\), and extrapolated to \(1/B=0\). The intercept differs by half a cycle from that of a free-electron gas. The submitted argument then runs: the half cycle is a phase \(\pi\); a phase \(\pi\) is the Berry phase of a Dirac cone; therefore the carriers are Dirac electrons.

The measurement may be sound, but both inferences need examination. The first requires every contribution to the phase to be listed. The second requires that no other band can produce the same total.

**What phase enters the area rule?**

Let the electron charge be \(-e\), with \(e>0\), and let \(\mathbf B\) point along \(+z\). The kinetic momentum is \(\hbar\mathbf k=\mathbf p+e\mathbf A\), so

\[
[k_x,k_y]=-ib,\qquad b=\frac{eB}{\hbar}=\frac1{\ell^2}.
\]

We may therefore use \(k_y=q\) as a coordinate and write \(k_x=-ib\,\partial_q\). Consider an isolated band \(\varepsilon(\mathbf k)\) of a matrix Hamiltonian \(H(\mathbf k)\), with normalized eigenvector \(u\), and a closed orbit around an energy minimum. Products of \(k_x\) and \(k_y\) are symmetrized. For weak field, try

\[
\psi=e^{i\int\kappa\,dq/b}(\chi_0+b\chi_1+\dots),
\]

where \(\kappa(q)\) is the value of \(k_x\) on the contour \(\varepsilon=\mathcal E\). At zeroth order \((H-\mathcal E)\chi_0=0\), hence \(\chi_0=a(q)u\).

Let \(D=d/dq\) be the derivative along the contour. Symmetrization makes the first-order operator \(-ib[\partial_xH\,D+\tfrac12D(\partial_xH)]\). Projecting the first-order equation on \(u\) removes \(\chi_1\), leaving

\[
v\,Da+a\left[\langle u|\partial_xH|Du\rangle+\tfrac12\langle u|D(\partial_xH)|u\rangle\right]=0,
\]

with \(v=\partial_x\varepsilon=\langle u|\partial_xH|u\rangle\). Differentiating this expression for \(v\) gives

\[
\tfrac12\langle u|D(\partial_xH)|u\rangle=\tfrac12Dv-\mathrm{Re}\langle u|\partial_xH|Du\rangle .
\]

The bracket is therefore \(\tfrac12Dv+i\,\mathrm{Im}\langle u|\partial_xH|Du\rangle\). The real part gives the amplitude \(v^{-1/2}\); the imaginary part gives a phase

\[
\lambda=-\oint\frac{dq}{v}\,\mathrm{Im}\langle u|\partial_xH|Du\rangle .
\]

To separate it, differentiate \(\langle u|(H-\varepsilon)=0\):

\[
\langle u|\partial_xH=v\langle u|-\langle\partial_xu|(H-\varepsilon).
\]

Since \(Du=\partial_yu+\kappa'\partial_xu\), and \(\langle\partial_xu|(H-\varepsilon)|\partial_xu\rangle\) is real, only \(\partial_yu\) survives in the second term. On a counterclockwise contour \(dk_y/\partial_x\varepsilon=ds/|\nabla\varepsilon|\), where \(s\) is arc length. Thus

\[
\lambda=\underbrace{\oint i\langle u|\nabla u\rangle\cdot d\mathbf k}_{\Gamma}
+\underbrace{\oint\frac{ds}{|\nabla\varepsilon|}\,
\mathrm{Im}\langle\partial_xu|(H-\varepsilon)|\partial_yu\rangle}_{\lambda_m}. \tag{1}
\]

The first term is the Berry phase. The second comes from the orbital magnetic moment
\(m=(e/\hbar)\,\mathrm{Im}\langle\partial_xu|(H-\varepsilon)|\partial_yu\rangle\), which changes the orbit energy by \(-mB\). Both terms have the same order in \(B\), so keeping one and dropping the other is not a consistent approximation.

The wave must return to itself. Its rapid phase is \(\ell^2\oint k_x\,dk_y=\ell^2S\), where \(S\) is the enclosed area. A convex orbit has two turning points, where \(v=0\), and at each of them matching to an Airy function contributes \(-\pi/2\). On a concave orbit the additional turning points come in pairs of opposite sign, so the total is still \(-\pi\). Hence \(\ell^2S+\lambda-\pi=2\pi j\), or

\[
\ell^2S(\mathcal E_j)=2\pi\left(j+\tfrac12\right)-\lambda. \tag{2}
\]

This is the leading weak-field result for one orbit, without tunnelling to another.

**Does the gap remove the shift?**

Take the two-band model

\[
H=h_x\sigma_x+h_y\sigma_y+\Delta\sigma_z,\qquad
E=\sqrt{h_x^2+h_y^2+\Delta^2},
\]

with constant \(\Delta>0\), and consider the upper band. Write \(h_x+ih_y=|h|e^{i\varphi}\) and \(\cos\theta=\Delta/E\). The eigenvectors are

\[
u=\begin{pmatrix}\cos\frac\theta2\\ e^{i\varphi}\sin\frac\theta2\end{pmatrix},\qquad
w=\begin{pmatrix}\sin\frac\theta2\\-e^{i\varphi}\cos\frac\theta2\end{pmatrix}.
\]

On a contour of constant energy \(\theta\) is constant. If \(\varphi\) turns \(W\) times,

\[
\Gamma=-\oint\sin^2\tfrac\theta2\,d\varphi=-\pi W\left(1-\frac\Delta E\right). \tag{3}
\]

The Berry phase does depend on the gap. For the moment term, \(H-E\) annihilates \(u\) and multiplies \(w\) by \(-2E\). Direct differentiation gives

\[
\langle w|\partial_iu\rangle=-\tfrac12(\partial_i\theta+i\sin\theta\,\partial_i\varphi),
\]

and therefore

\[
\mathrm{Im}\langle\partial_xu|(H-E)|\partial_yu\rangle
=-\tfrac E2\sin\theta\,(\partial_x\theta\,\partial_y\varphi-\partial_y\theta\,\partial_x\varphi).
\]

Constant \(\Delta\) now matters. Differentiating \(\cos\theta=\Delta/E\) gives \(\sin\theta\,\nabla\theta=\Delta\nabla E/E^2\). The counterclockwise tangent is \((-\partial_yE,\partial_xE)/|\nabla E|\), so the right-hand side becomes \(-(\Delta/2E)|\nabla E|\,\partial_s\varphi\). The factor \(|\nabla E|\) cancels in (1):

\[
\lambda_m=-\frac{\Delta}{2E}\oint d\varphi=-\pi W\frac\Delta E,
\qquad \Gamma+\lambda_m=-\pi W. \tag{4}
\]

Neither a circular contour nor a small gap was assumed. In this class of models the offset follows the winding number, while the Berry phase alone does not.

The square of the Hamiltonian gives independent support. In a field, \(\sigma_z\) still anticommutes with the off-diagonal part, so \(\mathcal E^2=\Delta^2+q\), where the eigenvalues \(q\) do not contain \(\Delta\). The classical contour likewise satisfies \(|h|^2=\mathcal E^2-\Delta^2=q\). Its area at each nonzero \(q\) is thus independent of the gap.

**Gapped graphene, level by level**

Near valley \(\tau=\pm1\), take \(h_x+ih_y=\hbar v_D(\tau k_x+ik_y)\), so \(W=\tau\). With \(a=\ell(k_x-ik_y)/\sqrt2\), the commutator gives \([a,a^\dagger]=1\). For \(\tau=+1\),

\[
H^2=\Delta^2+\frac{2\hbar^2v_D^2}{\ell^2}
\begin{pmatrix}aa^\dagger&0\\0&a^\dagger a\end{pmatrix},
\qquad
E_N^2=\Delta^2+\frac{2N\hbar^2v_D^2}{\ell^2}.
\]

The state with \(N=0\) has only a lower component and energy \(-\Delta\), so the conduction levels start at \(N=1\). For \(\tau=-1\), \(a\) and \(a^\dagger\) exchange places up to a sign. The \(N=0\) state then has only an upper component and energy \(+\Delta\), and the conduction levels start at \(N=0\). In both valleys

\[
\ell^2S=\ell^2\pi\frac{E_N^2-\Delta^2}{\hbar^2v_D^2}=2\pi N.
\]

Equation (2) reproduces this: \(\lambda=-\pi\) gives \(N=j+1\), and \(\lambda=+\pi\) gives \(N=j\).

The limit of a large gap is instructive. For \(E_N-\Delta\ll\Delta\), expansion of the square root gives

\[
E_N\simeq\Delta+N\frac{\hbar^2v_D^2}{\ell^2\Delta}
=\Delta+N\hbar\omega_c,\qquad \omega_c=\frac{eB}{m_c},\quad m_c=\frac{\Delta}{v_D^2}.
\]

The band is nearly parabolic and its Berry phase tends to zero, yet the shift remains. It is now carried by the orbital moment, which moves the usual levels \((j+\tfrac12)\hbar\omega_c\) up by half a spacing in one valley and down by half in the other. Even an established \(\pi\) shift therefore does not imply a Berry phase near \(\pi\), or a linear dispersion.

**When does the winding rule fail?**

Add an electron-hole asymmetry \(\varepsilon_0(k)\) times the unit matrix to an isotropic model. The eigenvectors, and hence (3), are unchanged. The moment is also unchanged, because \(\varepsilon_0\) cancels in \(H-\varepsilon\). But the denominator in (1) becomes \(E'+\varepsilon_0'\), where primes denote \(d/dk\). The moment phase is multiplied by \(E'/(E'+\varepsilon_0')\), so

\[
\lambda=-\pi W\left[1-\frac\Delta E\,\frac{\varepsilon_0'}{E'+\varepsilon_0'}\right]. \tag{5}
\]

A mass that varies with \(k\) breaks the other step, the relation between \(\nabla\theta\) and \(\nabla E\).

These statements were compared with Landau levels obtained by diagonalizing ladder-operator matrices. Units were dimensionless, with \(b=0.02\), and the twenty-fifth conduction level was used. The offset is \(\delta=\tfrac12-\lambda/2\pi\), taken modulo one cycle.

- For \(h_x+ih_y=k_x+ik_y+0.15(k_x-ik_y)^2\), the exact offset is 0.000 at both \(\Delta=0.3\) and \(\Delta=2\). Keeping only \(\Gamma\) would give \(-0.147\) and 0.551.
- For \((k_x+ik_y)^2\) and \(\Delta=1\), winding two predicts \(\delta=1/2\); the exact level gives 0.495. Here \(\ell^2S/2\pi=\sqrt{n(n-1)}\simeq n-\tfrac12-1/(8n)\), and \(n=26\) accounts for the difference of 0.005.
- For \(k_x+ik_y\), \(\Delta=1\) and \(\varepsilon_0=0.3k^2\), equation (5) gives \(\lambda=-0.675\pi\). The offset is \(-0.162\), from both the levels and the full phase, whereas the winding rule would give zero.
- For \(k_x+ik_y\) and the mass \(0.5+0.3k^2\), the levels and the full phase both give 0.741. Again the winding is one and the offset is not zero.

Thus "the offset measures winding" is itself a conditional statement. It holds for gapped graphene to the extent that the mass is constant and the electron-hole asymmetry is negligible.

**What do several orbits show together?**

At fixed energy let \(F=\hbar S/(2\pi e)\), so that \(\ell^2S/2\pi=F/B\). By (2), the levels of one orbit are the points \(F/B=j+\tfrac12-\lambda/2\pi\). Poisson summation turns this comb into harmonics, the first being

\[
2\cos\left(\frac{2\pi F}{B}-\pi+\lambda\right).
\]

Suppose time reversal relates two orbits at zero field. It replaces the spinor by its complex conjugate, up to a constant rotation, and \(\mathbf k\) by \(-\mathbf k\). Both terms in (1) then change sign. If the partners have equal areas and equal damping, their sum is

\[
4\cos\lambda\,\cos\left(\frac{2\pi F}{B}-\pi\right). \tag{6}
\]

The offset of the pair shows only the sign of \(\cos\lambda\): it is \(1/2\) for a positive sign and 0 for a negative one. A continuous phase has been converted into an amplitude and a sign. The asymmetric model above is an example: its partners have \(\lambda=\mp0.675\pi\), so \(\cos\lambda=-0.52\). When the levels are broad enough for the first harmonic to dominate, the pair has offset zero, although neither partner does alone. Sharper levels would show two separate series of maxima. A measured value close to \(\pi\) is therefore weak evidence that any individual phase equals \(\pi\).

**Can a parabolic band do the same?**

Consider one parabolic band with no Berry phase and no orbital moment, but with spin energy \(\tfrac12\sigma g\mu_BB_{\rm tot}\), \(\sigma=\pm1\). Tilting the field by \(\vartheta\) from the normal makes \(B_{\rm tot}=B/\cos\vartheta\), where \(B\) remains the perpendicular component. A level at energy \(\mathcal E\) has orbital energy \(\mathcal E-\tfrac12\sigma g\mu_BB_{\rm tot}\). Expanding the area about \(\mathcal E\),

\[
\ell^2S(\mathcal E)=2\pi(j+\tfrac12)
+\tfrac12\sigma g\mu_BB_{\rm tot}\,\ell^2\frac{dS}{d\mathcal E}.
\]

Comparison with (2) gives the Zeeman phase. Insert \(dS/d\mathcal E=2\pi m_c/\hbar^2\), \(\mu_B=e\hbar/2m_0\) and \(\ell^2=\hbar/eB\):

\[
\lambda_Z=-\sigma\pi r,\qquad r=\frac{g\,m_c}{2m_0\cos\vartheta}. \tag{7}
\]

The two spins are a pair with opposite phases, so (6) supplies the factor \(\cos\pi r\). It is negative for \(1/2<r<3/2\), and the oscillations are then shifted by \(\pi\). At \(r=1\) the energies are \((j+\tfrac12\pm\tfrac12)\hbar\omega_c\): one level at zero, then two coinciding levels at each positive integer multiple of \(\hbar\omega_c\). This is the counting found in the two valleys of gapped graphene at large gap. There the valley moment plays the part that spin plays here.

**A GaN electron gas**

Take \(m_c=0.20m_0\), \(g=2\), and density \(2\times10^{12}\ \mathrm{cm^{-2}}\), all rough values for a GaN heterostructure. The Fermi energy is 23.9 meV and the cyclotron energy at 5 T is 2.89 meV, so \(F=5\times23.94/2.894=41.4\) T.

At normal incidence \(r=0.2\), and \(\cos\pi r=0.81\). At \(75^\circ\), \(r=0.2/\cos75^\circ=0.773\), and \(\cos\pi r=-0.756\). First-harmonic amplitudes extracted from explicit sums over broadened levels, divided by the amplitude for \(g=0\), give 0.810 and \(-0.757\). The sign changes where \(r=1/2\), at \(\cos\vartheta=gm_c/m_0=0.4\), or \(\vartheta=66.4^\circ\).

The Landau fans were computed at fixed density and 1.5 K, with Gaussian level width 0.60 meV and perpendicular fields from 3.0 to 6.5 T. These settings were the same at both angles. The fitted offset is 0.478 cycles at normal incidence and \(-0.020\) at \(75^\circ\). The band is parabolic in both cases; tilting alone has moved the fan by half a cycle. Both intercepts lie about 0.02 cycles below their ideal values. The cause of this small remainder was not isolated.

Two neglected effects can be sized. A Rashba coefficient of 0.60 meV nm splits the zero-field bands at the Fermi wavevector by 0.43 meV. Including it in the diagonalization changes the offsets by about 0.001 cycles or less. The in-plane field also mixes subbands. For a subband spacing of 50 meV, the oscillator-strength sum rule limits the dipole between the lowest two subbands to 1.95 nm. With this rounded up to 2 nm, second-order perturbation theory lowers the inverse mass along one direction by 8.3% at the largest field. This is an estimate for the bottom of the subband; in an asymmetric well the curvature varies across the occupied states, and a smaller subband spacing gives a larger change. The cyclotron mass, a geometric mean, rises by about 4%, taking \(r\) from 0.77 to 0.80. The factor \(\cos\pi r\) stays negative.

**Graphene with a gap**

Now take a gap \(2\Delta=50\) meV, at the high end of values reported for graphene aligned on boron nitride, \(v_D=10^6\) m/s, and a Fermi energy 40 meV above midgap. Then \(\Delta/E=25/40=0.625\). In the valley with \(W=1\),

\[
\Gamma=-0.375\pi,\qquad \lambda_m=-0.625\pi,\qquad \lambda=-\pi .
\]

The other valley has the opposite signs. With the Berry phase alone, (6) would contain \(\cos(0.375\pi)=+0.383\): a weakened oscillation with no reversal. The moment changes this factor to \(-1\). The Berry-only factor is positive only because \(\Delta/E>1/2\). For \(2\Delta=30\) meV at the same Fermi energy it would be \(\cos(0.625\pi)=-0.383\), and the moment would then change its size but not its sign.

The density is \(7.2\times10^{10}\ \mathrm{cm^{-2}}\), and the Fermi area gives \(F=0.741\) T. A fixed-density fan from 0.06 to 0.15 T, at 0.5 K and width 0.35 meV, gives offset \(-0.044\) cycles and \(F=0.738\) T. The intercept is near zero, not near one half. The cause of its remaining deviation was not isolated either. Spin was included, but matters little: \(m_c=0.00704m_0\) gives the factor \(\cos(\pi\times0.00704)=0.9998\). A rough second-neighbour hopping of 300 meV would add an asymmetry phase of only 0.005 rad per valley.

**How do these models compare with real samples?**

The GaN mass and \(g\) factor are ordinary, but the density is at the low end for such heterostructures, and the level width assumes a clean sample. At \(75^\circ\) the perpendicular range of 3.0 to 6.5 T requires a total field of 11.6 to 25.1 T. For Gaussian broadening the first harmonic carries \(\exp[-2\pi^2(\text{width}/\hbar\omega_c)^2]\), the Fourier transform of the level shape. At 3 T, \(\hbar\omega_c=1.74\) meV, so this factor is about 0.1; doubling the width reduces it to about \(10^{-4}\). At that width the oscillation is lost at 3 T for every tilt, because the factor depends only on the perpendicular field; at 6.5 T it would still be about 0.13. Electron interactions can enhance \(g\), an effect the model omits: at \(g=3\) the critical tilt drops from \(66^\circ\) to \(53^\circ\). The graphene example is more demanding. Its density is far below common values, and its level width corresponds to a density spread of only \(2\times10^9\ \mathrm{cm^{-2}}\), about 3% of the mean. Stronger charge inhomogeneity would suppress these low-field oscillations.

**What the argument would need**

First, the authors should establish how their signal follows the density of states. The offsets here belong to its maxima. If the measured maxima coincide instead with its minima, the assigned offset changes by half a cycle.

Second, they should vary the tilt at fixed perpendicular field. A spin-induced reversal should move with \(\cos\vartheta\) as in (7), provided \(g\) and \(m_c\) stay nearly constant.

Third, they should measure the cyclotron mass against density. For the graphene model, \(m_c=(\hbar^2/2\pi)\,dS/dE=E/v_D^2\). With two spins and two valleys \(k_F^2=\pi n\), so

\[
m_c^2=\frac{\Delta^2+\pi n\hbar^2v_D^2}{v_D^4}.
\]

In a plot of \(m_c^2\) against \(n\), the slope gives the velocity, and the intercept then gives the gap. A parabolic band gives a constant. This tests the dispersion, which the offset does not. A straight line does not single out graphene-like carriers, however: the nonparabolic band \(E(1+\alpha E)=\hbar^2k^2/2m\) of an ordinary narrow-gap semiconductor also makes \(m_c^2\) linear in \(n\).

The conclusion supported by the intercept alone is narrower than the one submitted: the combined first harmonic has a reversed sign. Dirac carriers are one possible cause. The numerical output following this comment contains the results of the numerical tests quoted above.

## Numbers as computed

```
Dimensionless models; offsets in cycles: exact / full phase / Berry only
  W=1 warped, mass 0.3: -0.000 / -0.000 / -0.147
  W=1 warped, mass 2: -0.000 / -0.000 / 0.551
  W=-1 warped, mass 1: -0.000 / 0.000 / 0.361
  W=2, mass 1: 0.495 / 0.500 / -0.200
  asymmetric case total phase/pi = -0.675
  W=1, asymmetry 0.3, mass 1: -0.162 / -0.162 / 0.646
  W=1, curved mass: 0.741 / 0.741 / 0.687
GaN electron gas, rough typical parameters
  mass = 0.20 m0, g = 2.0, density = 2.00e+12 cm^-2
  temperature = 1.5 K, Gaussian level width = 0.60 meV
  Fermi energy = 23.94 meV, frequency = 41.36 T
  perpendicular field = 3.0 to 6.5 T
  tilt = 75.0 deg, largest total field = 25.1 T
  cyclotron energy at 5 T = 2.894 meV
  untilted spin factor: level sum 0.810, formula 0.809
  tilted spin factor: level sum -0.757, formula -0.756
  untilted: offset = 0.478 cycles, F = 41.32 T
  tilted: offset = -0.020 cycles, F = 41.33 T
  untilted + Rashba: offset = 0.478 cycles, F = 41.32 T
  tilted + Rashba: offset = -0.021 cycles, F = 41.33 T
  Rashba coefficient = 0.60 meV nm
  zero-field Rashba splitting = 0.425 meV
  Zeeman splitting at largest field = 2.907 meV
  subband dipole = 2.0 nm, subband spacing = 50.0 meV
  in-plane-field rise of one mass component = 8.3 %
  critical tilt for g=2.0: 66.4 deg
  critical tilt for g=3.0: 53.1 deg
Gapped graphene, rough regime of graphene aligned on boron nitride
  gap = 50.0 meV, Fermi energy from midgap = 40.0 meV
  velocity = 1.00e+06 m/s, density = 7.163e+10 cm^-2
  temperature = 0.5 K, level width = 0.35 meV
  field = 0.06 to 0.15 T
  W=+1: Berry/pi = -0.375, moment/pi = -0.625
  W=-1: Berry/pi = 0.375, moment/pi = 0.625
  amplitude factor from Berry phase alone = 0.383
  amplitude factor with orbital moment = -1.000
  fan offset = -0.044 cycles, fitted F = 0.738 T
  frequency from Fermi area = 0.741 T
  cyclotron mass = 0.00704 m0
  spin factor for g=2 = 0.99976
  rough second-neighbour hopping = 300 meV, bond = 0.142 nm
  asymmetry phase size = 0.00492 rad
  density spread matching level width = 2.06e+09 cm^-2
```
